# Sampling first nucleation times under a sinusoidal field by thinning: a numerical check

```python
# RESULT UNDER TEST: thinning a constant-rate Poisson process gives first
# nucleation times T under a sinusoidal field whose integrated hazard
# Lambda(T) is a unit exponential variable.
# Hazard: attempt_rate * exp(-activation_field / E(t)) for E(t) > 0, else 0,
# with E(t) = amplitude * sin(2 pi t / period).
# steepness = activation_field / amplitude; bound = peak hazard.
# Inside the sampler, time is counted in field cycles and rates are per cycle.
# The sampler never uses Lambda; Lambda comes from separate quadrature.
import math
import numpy as np
from scipy import constants as const, stats
from scipy.integrate import quad, simpson
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from scipy.special import k0

MV_CM = 1e8  # V/m
amplitude = 1.2 * MV_CM
activation_field = 15.0 * MV_CM
attempt_rate = 1e10      # 1/s per grain
frequency = 1e4          # Hz
temperature = 300.0      # K
polarization = 0.20      # C/m^2
thickness = 10e-9        # m
runs = 40000
period = 1 / frequency
steepness = activation_field / amplitude
bound = attempt_rate * period * math.exp(-steepness)


def hazard_si(time):
    """Hazard in 1/s straight from its definition, time in s."""
    field = amplitude * math.sin(2 * math.pi * time / period)
    if field <= 0:
        return 0.0
    return attempt_rate * math.exp(-activation_field / field)


def relative_rate(cycles, steep):
    """Hazard divided by its peak value."""
    sine = np.sin(2 * np.pi * np.mod(np.atleast_1d(cycles), 1.0))
    result = np.zeros_like(sine)
    positive = sine > 1e-3   # below this the exponential underflows to zero
    result[positive] = np.exp(-steep * (1 / sine[positive] - 1))
    return result


def integrated_hazard(steep, peak):
    """Return Lambda as a function of time in cycles."""
    grid = np.linspace(0, 0.5, 4001)
    area = CubicSpline(grid, relative_rate(grid, steep)).antiderivative()

    def evaluate(cycles):
        whole = np.floor(cycles)
        part = np.minimum(cycles - whole, 0.5)
        return peak * (area(part) + whole * area(0.5))
    return evaluate


def next_events(start, rate, accept, rng, keep_clock=True):
    """Thinning for many runs at once; returns event times and counts."""
    times = start.copy()
    counts = np.zeros(start.size, dtype=int)
    active = np.arange(start.size)
    while active.size:
        origin = times[active] if keep_clock else start[active]
        times[active] = origin + rng.exponential(1 / rate, active.size)
        counts[active] += 1
        rejected = rng.random(active.size) >= accept(times[active])
        active = active[rejected]
    return times, counts


def single_run(rng):
    """The same algorithm for one run, with every candidate recorded."""
    time, record = 0.0, []
    while True:
        time += rng.exponential(1 / bound)
        chance = float(relative_rate(time, steepness)[0])
        draw = rng.random()
        record.append((time, chance, draw))
        if draw < chance:
            return record


def agrees(sample, expected):
    """Sample mean within 4.5 standard errors of the expected mean."""
    error = np.std(sample, ddof=1) / math.sqrt(len(sample))
    return abs(np.mean(sample) - expected) < 4.5 * error


def cycle_hazard(act_field, offset=0.0):
    """Hazard per cycle by a direct periodic sum, with a constant bias."""
    phase = (np.arange(20000) + 0.5) / 20000
    field = amplitude * np.sin(2 * np.pi * phase) + offset
    field = field[field > 1e-3 * amplitude]
    return attempt_rate * period * np.sum(np.exp(-act_field / field)) / 20000


# Cylindrical nucleus: the numerical barrier must follow the 1/E law.
ev = const.e
kt = const.k * temperature / ev                    # eV
height = thickness * 1e9                           # nm
drive = 2 * polarization * amplitude * 1e-27 / ev  # eV/nm^3
barrier = kt * steepness
wall = math.sqrt(drive * barrier / (math.pi * height))  # eV/nm^2
for scale in (1.0, 0.8):
    best = minimize_scalar(
        lambda r: -(2 * math.pi * r * height * wall
                    - scale * drive * math.pi * r**2 * height),
        bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
    assert abs(-best.fun / (barrier / scale) - 1) < 1e-6
    volume = math.pi * best.x**2 * height
    assert abs(volume / (barrier / scale / (scale * drive)) - 1) < 1e-4
    if scale == 1.0:
        radius, critical_volume = best.x, volume

# Integrated hazard: spline, SI quadrature, Bessel form, product of survivals.
Lambda = integrated_hazard(steepness, bound)
per_cycle = float(Lambda(1.0))
half = quad(hazard_si, 0, period / 2, epsabs=0, epsrel=1e-10)[0]
for phase in (0.2, 0.31):
    direct = quad(hazard_si, 0, phase * period, epsabs=0, epsrel=1e-10)[0]
    assert abs(float(Lambda(phase)) / direct - 1) < 1e-7
    assert abs(float(Lambda(1 + phase)) / (half + direct) - 1) < 1e-7
bessel = quad(k0, steepness, steepness + 60, epsabs=0, epsrel=1e-10)[0]
bessel *= 2 * attempt_rate * period / (2 * math.pi)
assert abs(bessel / half - 1) < 1e-7
laplace = bound / math.sqrt(2 * math.pi * steepness)
for steep in (steepness, 50.0):
    exact = float(integrated_hazard(steep, 1.0)(1.0))
    ratio = exact * math.sqrt(2 * math.pi * steep)
    assert abs(ratio - (1 - 5 / (8 * steep))) < 2 / steep**2
fine = (np.arange(200000) + 0.5) / 200000
rates = bound * relative_rate(fine, steepness)
assert rates.max() <= bound * (1 + 1e-12)
product = np.sum(np.log1p(-rates / 200000))
assert abs(-product / per_cycle - 1) < 1e-4   # finite step leaves about 1e-5

# Main sample of first events and its integrated hazards.
rng = np.random.default_rng(20240)
zero = np.zeros(runs)


def accept_nominal(cycles):
    return relative_rate(cycles, steepness)


first, counts = next_events(zero, bound, accept_nominal, rng)
scores = Lambda(first)
main_test = stats.kstest(scores, "expon")
assert main_test.pvalue > 1e-4
assert agrees(scores, 1.0)
assert agrees((scores - 1)**2, 1.0)

# Derived averages against the sample.
grid = np.linspace(0, 1, 20001)
survival = np.exp(-Lambda(grid))
chance_first = 1 - math.exp(-per_cycle)
mean_time = simpson(survival, x=grid) / chance_first
density = bound * relative_rate(grid, steepness) * survival
mean_phase = simpson(grid * density, x=grid) / chance_first
assert agrees(first, mean_time)
assert agrees(counts, bound * mean_time)
assert agrees((first < 1).astype(float), chance_first)
second_cycle = (first >= 1) & (first < 2)
assert agrees(second_cycle.astype(float), chance_first * (1 - chance_first))
assert agrees(np.mod(first, 1), mean_phase)
assert mean_phase < 0.25

# Continued process: increments are exponential, the total is Gamma(2).
second, _ = next_events(first, bound, accept_nominal, rng)
increment_test = stats.kstest(Lambda(second) - scores, "expon")
gamma_test = stats.kstest(Lambda(second), stats.gamma(2).cdf)
wrong_second = stats.kstest(Lambda(second), "expon")
assert increment_test.pvalue > 1e-4 and gamma_test.pvalue > 1e-4
assert wrong_second.pvalue < 1e-12

# Faulty samplers must be caught.
low, _ = next_events(zero, bound / 2,
                     lambda c: np.minimum(1, 2 * accept_nominal(c)), rng)
low_test = stats.kstest(Lambda(low), "expon")
reset, _ = next_events(zero, bound, accept_nominal, rng, keep_clock=False)
reset_test = stats.kstest(Lambda(reset), "expon")
assert low_test.pvalue < 1e-12 and reset_test.pvalue < 1e-12

# Unequal grains: own hazard passes, nominal hazard fails.
mixture, class_hazards, class_distances = [], [], []
for factor in (0.9, 1.1):
    steep = factor * steepness
    peak = attempt_rate * period * math.exp(-steep)
    times, _ = next_events(np.zeros(runs // 2), peak,
                           lambda c: relative_rate(c, steep), rng)
    own = integrated_hazard(steep, peak)
    result = stats.kstest(own(times), "expon")
    assert result.pvalue > 1e-4
    class_hazards.append(float(own(1.0)))
    class_distances.append(result.statistic)
    mixture.append(times)
mixed_test = stats.kstest(Lambda(np.concatenate(mixture)), "expon")
assert mixed_test.pvalue < 1e-12

# Relative hazard error whose expected KS shift is about the 5 percent
# critical distance; smaller errors are still detected in some samples.
critical = stats.kstwobign.isf(0.05) / math.sqrt(runs)
resolution = math.e * critical
u = np.linspace(0, 10, 100001)
shift = np.max(np.abs(np.exp(-u) - np.exp(-(1 + resolution) * u)))
assert abs(shift / critical - 1) < 0.03

# Neglected effects, with rough device values.
hot = 358.15
hot_hazard = cycle_hazard(activation_field * temperature / hot)
assert abs(cycle_hazard(activation_field) / per_cycle - 1) < 1e-6
layer, eps_layer, eps_film = 0.5e-9, 10.0, 30.0
fields = np.linalg.solve([[thickness, layer], [eps_film, -eps_layer]],
                         [0.0, -polarization / const.epsilon_0])
formula = polarization * layer / (
    const.epsilon_0 * (eps_film * layer + eps_layer * thickness))
assert abs(-fields[0] / formula - 1) < 1e-10
unscreened = 0.1
bias = unscreened * formula
bias_hazard = cycle_hazard(activation_field, bias)
area, resistance = 100e-12, 1e3
capacitance = const.epsilon_0 * eps_film * area / thickness
delay = resistance * capacitance
window = period / math.sqrt(2 * math.pi * steepness)
grain_radius = 10e-9
breakdown = 4.0 * MV_CM
barrier_height, mass_ratio = 2.0, 0.2
tunnel = quad(lambda x: 2 / const.hbar * math.sqrt(
    2 * mass_ratio * const.m_e * ev * (barrier_height - amplitude * x)),
    0, thickness)[0]
displacement = const.epsilon_0 * eps_film * amplitude * 2 * math.pi * frequency

# Short demonstration run: first seed that needs exactly five candidates.
for seed in range(2000):
    trace = single_run(np.random.default_rng(seed))
    if len(trace) == 5:
        break
assert len(trace) == 5

us = period * 1e6
print(f"field amplitude {amplitude/MV_CM:.2f} MV/cm, frequency {frequency/1e3:.0f} kHz")
print(f"activation field {activation_field/MV_CM:.1f} MV/cm, attempt rate {attempt_rate:.1e} 1/s")
print(f"film {height:.0f} nm, P {polarization*100:.0f} uC/cm2, T {temperature:.0f} K")
print(f"steepness Ea/E0 {steepness:.2f}, barrier at peak {barrier:.3f} eV")
print(f"cylinder: wall energy {wall*ev*1e21:.2f} mJ/m2, radius {radius:.3f} nm")
print(f"critical volume {critical_volume:.2f} nm3")
print(f"peak hazard (bound) {bound/period:.4e} 1/s = {bound:.4f} per cycle")
print(f"hazard per cycle {per_cycle:.5f}, Bessel form {bessel:.5f}")
print(f"hazard per cycle, leading Laplace form {laplace:.5f}")
print(f"demonstration run, seed {seed}: time us, phase deg, chance, draw")
for time, chance, draw in trace:
    print(f"  {time*us:8.2f} {360*(time % 1):7.1f} {chance:.4f} {draw:.4f}")
print(f"  integrated hazard at its event {float(Lambda(trace[-1][0])):.4f}")
print(f"number of runs {runs}")
print(f"Lambda(T): mean {scores.mean():.4f}, variance {scores.var(ddof=1):.4f}")
for level in (0.5, 1.0, 2.0, 3.0):
    print(f"  fraction above {level:.1f}: {np.mean(scores > level):.4f}, exp(-u) {math.exp(-level):.4f}")
print(f"KS distance {main_test.statistic:.5f}, p-value {main_test.pvalue:.3f}")
print(f"KS 5% critical distance {critical:.5f}")
print(f"hazard error that shifts KS by the critical distance {100*resolution:.2f} %")
print(f"mean first time: sample {first.mean()*us:.2f} us, integral {mean_time*us:.2f} us")
print(f"first-cycle chance: sample {np.mean(first < 1):.4f}, formula {chance_first:.4f}")
print(f"candidates per event: sample {counts.mean():.3f}, formula {bound*mean_time:.3f}")
print(f"mean phase: sample {360*np.mean(first % 1):.2f} deg, integral {360*mean_phase:.2f} deg")
print(f"second event: KS of increment {increment_test.statistic:.5f}, p {increment_test.pvalue:.3f}")
print(f"second event: KS of total to Gamma(2) {gamma_test.statistic:.5f}, p {gamma_test.pvalue:.3f}")
print(f"second event: KS of total to exponential {wrong_second.statistic:.4f}")
print(f"KS with bound halved {low_test.statistic:.4f}")
print(f"KS with clock reset {reset_test.statistic:.4f}")
print(f"grains Ea -10%, +10%: hazard per cycle {class_hazards[0]:.4f}, {class_hazards[1]:.4f}")
print(f"grains, own hazard: KS {class_distances[0]:.5f}, {class_distances[1]:.5f}")
print(f"grains mixed, nominal hazard: KS {mixed_test.statistic:.4f}")
print(f"at {hot:.2f} K: hazard per cycle {hot_hazard:.3f}")
print(f"interface layer {layer*1e9:.1f} nm, permittivities {eps_layer:.0f} and {eps_film:.0f}")
print(f"depolarising field, unscreened {formula/MV_CM:.3f} MV/cm")
print(f"with {100*unscreened:.0f}% unscreened: bias {bias/MV_CM:.4f} MV/cm, hazard per cycle at unchanged film field amplitude {bias_hazard:.3f}")
print(f"area {area*1e12:.0f} um2, series {resistance:.0f} ohm: RC delay {delay*1e9:.2f} ns")
print(f"hazard window {window*1e6:.2f} us")
print(f"wall speed to cross {grain_radius*1e9:.0f} nm in that window {grain_radius/window*1e3:.2f} mm/s")
print(f"rough breakdown field {breakdown/MV_CM:.0f} MV/cm, amplitude/breakdown {amplitude/breakdown:.2f}")
print(f"tunnel barrier {barrier_height:.1f} eV, mass {mass_ratio:.1f} m_e: WKB exponent {tunnel:.1f}")
print(f"peak displacement current density {displacement*1e-4:.3f} A/cm2")
print("all tests passed")
```

Printed output:

```
field amplitude 1.20 MV/cm, frequency 10 kHz
activation field 15.0 MV/cm, attempt rate 1.0e+10 1/s
film 10 nm, P 20 uC/cm2, T 300 K
steepness Ea/E0 12.50, barrier at peak 0.323 eV
cylinder: wall energy 8.89 mJ/m2, radius 0.185 nm
critical volume 1.08 nm3
peak hazard (bound) 3.7267e+04 1/s = 3.7267 per cycle
hazard per cycle 0.40175, Bessel form 0.40175
hazard per cycle, leading Laplace form 0.42051
demonstration run, seed 41: time us, phase deg, chance, draw
    129.41   105.9 0.6095 0.7679
    142.18   151.9 0.0000 0.8270
    197.15   349.7 0.0000 0.3498
    200.06     0.2 0.0000 0.6025
    222.67    81.6 0.8741 0.6218
  integrated hazard at its event 0.9215
number of runs 40000
Lambda(T): mean 1.0023, variance 1.0298
  fraction above 0.5: 0.6049, exp(-u) 0.6065
  fraction above 1.0: 0.3696, exp(-u) 0.3679
  fraction above 2.0: 0.1351, exp(-u) 0.1353
  fraction above 3.0: 0.0505, exp(-u) 0.0498
KS distance 0.00588, p-value 0.125
KS 5% critical distance 0.00679
hazard error that shifts KS by the critical distance 1.85 %
mean first time: sample 227.26 us, integral 226.78 us
first-cycle chance: sample 0.3358, formula 0.3309
candidates per event: sample 8.431, formula 8.451
mean phase: sample 88.36 deg, integral 88.31 deg
second event: KS of increment 0.00492, p 0.286
second event: KS of total to Gamma(2) 0.00336, p 0.756
second event: KS of total to exponential 0.3690
KS with bound halved 0.1402
KS with clock reset 0.6457
grains Ea -10%, +10%: hazard per cycle 1.4713, 0.1102
grains, own hazard: KS 0.00337, 0.00552
grains mixed, nominal hazard: KS 0.1701
at 358.15 K: hazard per cycle 3.314
interface layer 0.5 nm, permittivities 10 and 30
depolarising field, unscreened 0.982 MV/cm
with 10% unscreened: bias 0.0982 MV/cm, hazard per cycle at unchanged film field amplitude 1.116
area 100 um2, series 1000 ohm: RC delay 2.66 ns
hazard window 11.28 us
wall speed to cross 10 nm in that window 0.89 mm/s
rough breakdown field 4 MV/cm, amplitude/breakdown 0.30
tunnel barrier 2.0 eV, mass 0.2 m_e: WKB exponent 53.8
peak displacement current density 0.200 A/cm2
all tests passed
```
